# Supersymmetric mapping of the Smoluchowski operator

The slowest relaxation rate of overdamped motion in a double well is the first excited eigenvalue of an operator whose ground level is zero. This section writes that operator as a product of two first-order factors. Reversing their order gives the operator of the inverted potential, with absorbing ends in place of reflecting ones, and the relaxation rate becomes a ground level. That level is then bounded from both sides and evaluated for an overdamped Josephson junction.

## Premises and conventions

1. A coordinate $x$ obeys the overdamped Langevin equation $\dot x=-\beta D\,V'(x)+\xi(t)$. Here $\beta=1/k_BT$, the diffusion coefficient $D$ is a positive constant, and $\xi$ is Gaussian white noise with zero mean and $\langle\xi(t)\xi(t')\rangle=2D\,\delta(t-t')$.
2. The potential $V$ is smooth and independent of time on the finite interval $0\le x\le 2L$.
3. Both ends of the interval reflect, unless another condition is stated.

A prime denotes $\partial/\partial x$, and $u(x)=\beta V(x)$ is the reduced potential. By the first premise the probability density $P(x,t)$ obeys the Smoluchowski equation

$$
\frac{\partial P}{\partial t}=-J',\qquad J=-D\,(P'+u'P). \tag{1}
$$

Reflection means that the current $J$ vanishes at $x=0$ and $x=2L$. At an absorbing end the density vanishes instead. Functions are taken real, with the scalar product $\langle f,g\rangle=\int_0^{2L}fg\,dx$.

We use the Sturm–Liouville theorem for an operator $-D\,d^2/dx^2+U(x)$, with $U$ continuous on a finite interval and one real homogeneous boundary condition at each end. Its eigenvalues are real, simple and increase without bound, and its eigenfunctions form a complete orthonormal set. The lowest eigenfunction has no zero inside the interval, and the lowest eigenvalue is the minimum of the Rayleigh quotient.

## Factorisation

Substitute

$$
P(x,t)=e^{-u(x)/2}\,\psi(x,t) \tag{2}
$$

and define two first-order operators,

$$
\begin{aligned}
A&=\sqrt D\left(\frac{d}{dx}+\frac{u'}{2}\right)=\sqrt D\;e^{-u/2}\frac{d}{dx}\,e^{u/2},\\
A^\dagger&=\sqrt D\left(-\frac{d}{dx}+\frac{u'}{2}\right)=-\sqrt D\;e^{u/2}\frac{d}{dx}\,e^{-u/2}.
\end{aligned} \tag{3}
$$

In the forms on the right the derivative acts on everything that follows it, and the product rule returns the forms on the left. For any two smooth functions $\chi\,A\psi-\psi\,A^\dagger\chi=\sqrt D\,(\chi\psi)'$, so that

$$
\langle\chi,A\psi\rangle-\langle A^\dagger\chi,\psi\rangle=\sqrt D\,\big[\chi\psi\big]_0^{2L}. \tag{4}
$$

Thus $A^\dagger$ acts as the adjoint of $A$ whenever the boundary term vanishes.

Differentiating (2) gives $P'+u'P=e^{-u/2}(\psi'+u'\psi/2)$. The current is therefore

$$
J=-\sqrt D\;e^{-u/2}A\psi . \tag{5}
$$

Insert this into the continuity equation and multiply by $e^{u/2}$:

$$
\frac{\partial\psi}{\partial t}=\sqrt D\;e^{u/2}\big(e^{-u/2}A\psi\big)'=-H\psi,\qquad H=A^\dagger A . \tag{6}
$$

To multiply out the product, write $w=u'/2$. Then

$$
A^\dagger A\psi=D\big(-\psi''-w'\psi-w\psi'+w\psi'+w^2\psi\big).
$$

The first derivatives of $\psi$ cancel, leaving an operator of Schrödinger form:

$$
H=-D\frac{d^2}{dx^2}+U,\qquad U=D\left[\left(\frac{\beta V'}{2}\right)^2-\frac{\beta V''}{2}\right]. \tag{7}
$$

By (5) the reflecting condition reads

$$
A\psi=0\quad\text{at }x=0\text{ and }x=2L. \tag{8}
$$

Equations (7) and (8) form a Sturm–Liouville problem. Let $H\psi_n=\lambda_n\psi_n$, with $n=0,1,2,\dots$ in order of increasing eigenvalue and $\psi_n$ normalised. Put $\psi=\psi_n$ and $\chi=A\psi_n$ in (4). The boundary term vanishes by (8), and

$$
\lambda_n=\langle A\psi_n,A\psi_n\rangle\ge0 . \tag{9}
$$

A zero eigenvalue requires $A\psi=0$ throughout the interval. By (3) the solution is $\psi_0\propto e^{-u/2}$, which satisfies (8). Hence $\lambda_0=0$, and the corresponding density is the Boltzmann distribution $P_{\rm eq}\propto e^{-u}$. Expanding a normalised initial density in the eigenfunctions gives

$$
P(x,t)=P_{\rm eq}(x)+e^{-u/2}\sum_{n\ge1}a_n\psi_n(x)\,e^{-\lambda_nt},\qquad a_n=\langle\psi_n,e^{u/2}P(\cdot,0)\rangle . \tag{10}
$$

The slowest rate of approach to equilibrium is $\lambda_1$.

## The partner and the inverted potential

The supersymmetric partner of $H$ is defined as the product of the same factors in the opposite order, $\tilde H=AA^\dagger$. Multiplying out as before,

$$
AA^\dagger\chi=D\big(-\chi''+w'\chi+w\chi'-w\chi'+w^2\chi\big),
$$

so that

$$
\tilde H=-D\frac{d^2}{dx^2}+\tilde U,\qquad \tilde U=D\left[\left(\frac{\beta V'}{2}\right)^2+\frac{\beta V''}{2}\right]. \tag{11}
$$

The replacement $V\to-V$ leaves the square in (7) unchanged and reverses the sign of the curvature term, turning $U$ into $\tilde U$. Consequently, if $\partial\chi/\partial t=-\tilde H\chi$, then $\tilde P=e^{+u/2}\chi$ obeys the Smoluchowski equation in the potential $-V$, with the same $D$ and the same temperature.

The boundary condition of the partner follows from the meaning of $A\psi$. Applying $A$ to (6) gives

$$
\frac{\partial}{\partial t}(A\psi)=-AA^\dagger(A\psi).
$$

So $\chi=A\psi$ evolves under $\tilde H$, and by (5) the associated function is $\tilde P=-e^{u}J/\sqrt D$. The current of the original problem, multiplied by $e^u$, evolves like a density in the inverted potential. Since $J$ vanishes at a reflecting end, the condition to be imposed on the partner is

$$
\chi=0\quad\text{at }x=0\text{ and }x=2L. \tag{12}
$$

Reflecting ends for $V$ correspond to absorbing ends for $-V$.

## Pairing of the spectra

The comparison of the two spectra takes three steps.

**From $H$ to $\tilde H$.** For $n\ge1$ define $\chi_n=A\psi_n/\sqrt{\lambda_n}$. This function has unit norm by (9), and it satisfies (12) because $\psi_n$ satisfies (8). Moreover

$$
\tilde H\chi_n=\frac{A\,(A^\dagger A\psi_n)}{\sqrt{\lambda_n}}=\lambda_n\chi_n .
$$

Every nonzero eigenvalue of $H$ is therefore an eigenvalue of $\tilde H$.

**The partner has no zero level.** Let $\chi$ be a normalised eigenfunction of $\tilde H$ that obeys (12), with eigenvalue $\mu$. Equation (4) with $\psi=A^\dagger\chi$ gives

$$
\mu=\langle A^\dagger\chi,A^\dagger\chi\rangle\ge0 . \tag{13}
$$

If $\mu$ were zero, $A^\dagger\chi$ would vanish, and (3) would give $\chi\propto e^{u/2}$. That function is nonzero at the ends and violates (12). Hence $\mu>0$.

**From $\tilde H$ to $H$.** For the same $\chi$ define $\psi=A^\dagger\chi/\sqrt\mu$, which has unit norm by (13). Then $A\psi=\sqrt\mu\,\chi$ vanishes at both ends, so (8) holds, and $H\psi=\sqrt\mu\,A^\dagger\chi=\mu\psi$. Every eigenvalue of $\tilde H$ is therefore a nonzero eigenvalue of $H$.

Number the partner levels $\tilde\lambda_0<\tilde\lambda_1<\dots$ from the bottom. The three steps prove

$$
\boxed{\;\tilde\lambda_{n-1}=\lambda_n,\qquad A\psi_n=\sqrt{\lambda_n}\,\chi_n,\qquad A^\dagger\chi_n=\sqrt{\lambda_n}\,\psi_n\qquad(n\ge1).\;} \tag{14}
$$

In particular, **the slowest relaxation rate $\lambda_1$ in $V$ with reflecting ends is the ground level of the partner, which describes motion in $-V$ with absorbing ends.** The ground state of the partner is $\chi_1$, and we choose its sign so that it is positive inside the interval.

This positivity gives $\lambda_1$ a meaning in each problem. In the inverted potential, any non-negative normalised initial density inside the interval has a positive overlap with $e^{-u/2}\chi_1$, so the probability of not yet having been absorbed decays at long times as $e^{-\lambda_1t}$. In the original potential, (3) and (14) give the contribution of mode $n$ to the population of the left half:

$$
\int_0^L e^{-u/2}\psi_n\,dx=-\sqrt{\frac{D}{\lambda_n}}\;e^{-u(L)/2}\chi_n(L).
$$

For $n=1$ this is nonzero. Whenever $a_1\ne0$, the populations of the two halves thus approach equilibrium at the long-time rate $\lambda_1$.

The removal of the zero level depends on the boundary conditions. Suppose instead that $V$ is periodic and that periodic conditions are imposed on both operators. The boundary term in (4) cancels between the two ends, and $A$ and $A^\dagger$ preserve periodicity, so the nonzero levels are paired as before. Now, however, both $e^{-u/2}$ and $e^{u/2}$ are admissible. On a ring each operator has a zero level, and $\lambda_1$ is the first excited level of both.

## Two-sided bounds for a symmetric double well

Return to reflecting ends, and add the premise that $V$ is symmetric about the midpoint, $V(2L-x)=V(x)$. Write partner functions as $\chi=e^{u/2}f$. Equation (3) then gives

$$
A^\dagger\chi=-\sqrt D\;e^{u/2}f',\qquad \tilde H\chi=-D\,e^{-u/2}\big(e^{u}f'\big)'. \tag{15}
$$

The bounds involve three integrals over the left half of the interval:

$$
Z_\pm=\int_0^Le^{\pm u}\,dx,\qquad C=\int_0^Ldy\int_0^ydz\;e^{u(z)-u(y)} . \tag{16}
$$

### Lower bound

Let $\tau(x)$ solve

$$
-D\,e^{-u}\big(e^u\tau'\big)'=1,\qquad\tau(0)=\tau(2L)=0 .
$$

This is the backward equation for the mean time to absorption in the potential $-V$, starting from $x$. Symmetry requires $\tau'(L)=0$. One integration gives $De^{u(x)}\tau'(x)=\int_x^Le^{u}dz$, and a second gives, for $x\le L$,

$$
\tau(x)=\frac1D\int_0^xdy\;e^{-u(y)}\int_y^Ldz\;e^{u(z)} .
$$

The integrand is positive, so $\tau$ is largest at the midpoint. There the double integral covers the part $z>y$ of the square $0\le y,z\le L$. The whole square contributes $Z_+Z_-$ and the part $z<y$ contributes $C$, whence

$$
D\,\tau(L)=Z_+Z_--C . \tag{17}
$$

By (15), $\tilde H(e^{u/2}\tau)=e^{u/2}$. Take the scalar product with $\chi_1$. Both $\chi_1$ and $e^{u/2}\tau$ obey (12), so $\tilde H$ may be moved onto $\chi_1$:

$$
\langle\chi_1,e^{u/2}\rangle=\lambda_1\langle\chi_1,e^{u/2}\tau\rangle\le\lambda_1\,\tau(L)\,\langle\chi_1,e^{u/2}\rangle .
$$

The inequality holds because $\chi_1$, being a ground state, does not change sign. Dividing by the positive overlap gives $\lambda_1\ge1/\tau(L)$.

### Upper bound

Since $\lambda_1$ is the ground level of the partner, the Rayleigh principle applies without an orthogonality constraint. By (15), for any nonzero, continuous, piecewise smooth $f$ that vanishes at both ends,

$$
\lambda_1\le\frac{\langle A^\dagger\chi,A^\dagger\chi\rangle}{\langle\chi,\chi\rangle}=\frac{D\int_0^{2L}e^uf'^2\,dx}{\int_0^{2L}e^uf^2\,dx}. \tag{18}
$$

Choose $f(x)=\int_0^xe^{-u}dy$ on the left half and its mirror image on the right. The two halves contribute equally, so both integrals may be restricted to $0\le x\le L$. The numerator becomes $DZ_-$.

For the denominator write $f=Z_--r$, with $r(x)=\int_x^Le^{-u}dy$. Exchanging the order of integration in (16) shows that $\int_0^Le^ur\,dx=C$. Since $f^2\ge Z_-^2-2Z_-r$,

$$
\int_0^Le^uf^2\,dx\ge Z_-\,(Z_+Z_--2C).
$$

Inserting this in (18) and combining the result with (17) gives

$$
Z_+Z_--2C\;\le\;\frac{D}{\lambda_1}\;\le\;Z_+Z_--C . \tag{19}
$$

### The Kramers limit

Now let $V$ rise monotonically from $x=0$ to $x=L$. The potential then has a well at each reflecting end and a barrier between them, while $-V$ is a single well whose rims are the absorbing ends. For $z<y$ we have $u(z)\le u(y)$, so the integrand of $C$ is at most 1 on a triangle of area $L^2/2$. Hence $0<C\le L^2/2$, and

$$
Z_+Z_--L^2\;\le\;\frac{D}{\lambda_1}\;\le\;Z_+Z_- . \tag{20}
$$

Suppose further that $V'$ vanishes at $x=0$ and $x=L$, with $V''(0)>0$ and $V''(L)<0$, and put $\Delta V=V(L)-V(0)$. As $\beta\to\infty$, Laplace's method reduces each of $Z_\pm$ to half of a Gaussian integral:

$$
Z_-\sim e^{-u(0)}\sqrt{\frac{\pi}{2u''(0)}},\qquad Z_+\sim e^{u(L)}\sqrt{\frac{\pi}{2|u''(L)|}} .
$$

The product grows as $e^{\beta\Delta V}/\beta$ while $L^2$ stays fixed. The ratio of the two sides of (20) therefore tends to 1, and

$$
\lambda_1\sim4k_K,\qquad k_K=\frac{\beta D}{2\pi}\sqrt{V''(0)\,|V''(L)|}\;e^{-\beta\Delta V}. \tag{21}
$$

Here $k_K$ is the overdamped Kramers rate for leaving a full parabolic well across one full parabolic barrier. The factor 4 can be read from the partner problem. Its well has two exits, and each absorbs at the top of a barrier, which halves the barrier integral $Z_-$. Each exit thus contributes $2k_K$.

## The overdamped junction

Take a model Josephson junction with critical current $I_c$, shunt resistance $R$, zero capacitance and zero bias current. With $q$ the elementary charge, the voltage is $(\hbar/2q)\dot\varphi$, where $\varphi$ is the phase difference. The resistor is taken to supply classical Gaussian white noise $I_N$. Current conservation reads

$$
\frac{\hbar}{2qR}\,\dot\varphi+I_c\sin\varphi=I_N(t),\qquad\langle I_N(t)I_N(t')\rangle=\frac{2k_BT}{R}\,\delta(t-t').
$$

Multiplication by $2qR/\hbar$ brings this to the form of the first premise, with

$$
V=-E_J\cos\varphi,\qquad E_J=\frac{\hbar I_c}{2q},\qquad D=\left(\frac{2q}{\hbar}\right)^2Rk_BT . \tag{22}
$$

The phase is dimensionless, so $D$ is a rate. With $b=\beta E_J$ the reduced potential is $u=-b\cos\varphi$, and (7) and (11) become

$$
\frac UD=\frac{b^2}{4}\sin^2\varphi-\frac b2\cos\varphi,\qquad\frac{\tilde U}{D}=\frac{b^2}{4}\sin^2\varphi+\frac b2\cos\varphi . \tag{23}
$$

Inverting the cosine is the same as shifting it by $\pi$. On a ring of circumference $2\pi$ the two operators therefore have identical spectra, zero level included. That ring identifies all the wells with one another, so a double well has to be constructed differently.

Let $p(\varphi,t)$ be the density of the phase on the whole line, and fold it onto $0\le x\le2\pi$:

$$
P(x,t)=\sum_{m=-\infty}^{\infty}\big[p(4\pi m+x,t)+p(4\pi m-x,t)\big].
$$

Because $V$ is even and periodic, each term solves (1). The sum is even about $x=0$ and about $x=2\pi$, where $V'$ also vanishes, so $J=0$ at both points. This is the reflecting double well with $L=\pi$. Its left half collects the wells at even multiples of $2\pi$ and its right half those at odd multiples. Thus $\lambda_1$ is the rate at which even and odd net numbers of phase slips become equally probable. The partner describes escape from the single well of $+E_J\cos x$, centred at $x=\pi$, to absorbing ends at $0$ and $2\pi$.

The integral representation of the modified Bessel function $I_0$ gives $Z_+=Z_-=\pi I_0(b)$. Equations (20) and (21) then read

$$
\pi^2\big[I_0(b)^2-1\big]\le\frac{D}{\lambda_1}\le\pi^2I_0(b)^2,\qquad 4k_K=\frac{2bD}{\pi}\,e^{-2b}. \tag{24}
$$

The two spectra can also be computed separately. Since $u'$ vanishes at the ends, (8) reduces to $\psi'=0$. An orthonormal basis for $H$ is therefore $g_n\cos(nx/2)/\sqrt\pi$ with $n\ge0$, where $g_0=1/\sqrt2$ and $g_n=1$ otherwise. For $\tilde H$, condition (12) is met by $\sin(nx/2)/\sqrt\pi$ with $n\ge1$. Using $\sin^2x=(1-\cos2x)/2$ and the product formulas for sines and cosines, we find

$$
\begin{aligned}
\frac{H_{mn}}{D}&=\Big(\frac{n^2}{4}+\frac{b^2}{8}\Big)\delta_{mn}-g_mg_n\Big[\frac b4\big(\delta_{|m-n|,2}+\delta_{m+n,2}\big)+\frac{b^2}{16}\big(\delta_{|m-n|,4}+\delta_{m+n,4}\big)\Big],\\
\frac{\tilde H_{mn}}{D}&=\Big(\frac{n^2}{4}+\frac{b^2}{8}\Big)\delta_{mn}+\frac b4\big(\delta_{|m-n|,2}-\delta_{m+n,2}\big)-\frac{b^2}{16}\big(\delta_{|m-n|,4}-\delta_{m+n,4}\big).
\end{aligned} \tag{25}
$$

## Numerical illustration

Assume for the model junction a critical current of 500 nA and a shunt resistance of 1 Ω, at a temperature of 4 K. Equation (22) gives $E_J$ = 1.03 meV and $D$ = 5.10 × 10⁸ s⁻¹. Then $b$ = 2.98, and the barrier $2E_J$ is 5.96 times $k_BT$.

Each matrix in (25) is truncated to its first 24 basis functions and diagonalised. The lowest eigenvalue of the first matrix represents the equilibrium level $\lambda_0=0$. The next four coincide with the lowest four of the partner, as (14) requires:

| $n$ | $\lambda_n/D$ (cosine, reflecting) | $\tilde\lambda_{n-1}/D$ (inverted cosine, absorbing) |
|---|---|---|
| 1 | 0.0044344 | 0.0044344 |
| 2 | 2.3807 | 2.3807 |
| 3 | 3.7747 | 3.7747 |
| 4 | 5.2231 | 5.2231 |

The integrals (16) are $Z_+Z_-$ = 227.5 and, by quadrature, $C$ = 1.26. They give the following bounds on the rate, listed with the partner's ground level and the Kramers limit:

| Quantity | Rate in s⁻¹ |
|---|---|
| Lower bound on $\lambda_1$ from (24) | 2.241 × 10⁶ |
| Lower bound on $\lambda_1$ from (19) | 2.254 × 10⁶ |
| Ground level of the partner | 2.261 × 10⁶ |
| Upper bound on $\lambda_1$ from (19) | 2.267 × 10⁶ |
| Upper bound on $\lambda_1$ from (24) | 2.343 × 10⁶ |
| Kramers limit $4k_K$ | 2.497 × 10⁶ |

The two bounds from (19) enclose the ground level and differ from each other by 0.56 %. At this barrier height the Kramers limit exceeds $\lambda_1$ by 10 %. The next mode decays 537 times faster than the slowest. Once the higher modes have decayed, the even and odd wells of the model junction equalise with the time constant $1/\lambda_1$ = 442 ns, which is also the lifetime of the slowest decaying distribution in one well of the inverted cosine with absorbing rims.